# Correcting double-integrated spin counts for a finite sweep range: test program

```python
"""
Double integration of a Lorentzian derivative line over a finite field sweep.

Result under test: a unit-area Lorentzian with half-width at half maximum G,
swept from -W to +W and integrated twice from zero, returns
    F(r) = (2/pi) * (arctan(r) - r/(1+r^2)),   r = W/G,
so the loss is about 4/(pi r), twice the area of the tails outside the window.
For a line displaced by d from mid-window, with the mean of the derivative
subtracted first, kept_fraction() below gives the returned area.
Dividing by that fraction corrects the spin count.

Fields are in mT, spin numbers in units of 1e12, interface area is 1 cm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, trapezoid, cumulative_trapezoid
from scipy.optimize import curve_fit, brentq
from scipy.special import wofz

PI = np.pi


def lorentz(B, G):
    return G / (PI * (B**2 + G**2))


def lorentz_derivative(B, G):
    return -2 * G * B / (PI * (B**2 + G**2)**2)


def kept_fraction(W, G, d=0.0):
    u, v = (W - d) / G, (W + d) / G
    edges = 0.5 * (u + v) * (1 / (1 + u**2) + 1 / (1 + v**2))
    return (np.arctan(u) + np.arctan(v) - edges) / PI


def double_integral(B, y, subtract_mean=True):
    if subtract_mean:
        y = y - trapezoid(y, B) / (B[-1] - B[0])
    first = cumulative_trapezoid(y, B, initial=0)
    return trapezoid(first, B)


def line_model(B, area, centre, G, offset):
    return area * lorentz_derivative(B - centre, G) + offset


def analyse(B, y):
    """Return double integral, corrected area, fitted area, fitted G."""
    b_max, b_min = B[np.argmax(y)], B[np.argmin(y)]
    G0 = np.sqrt(3) / 2 * abs(b_min - b_max)
    area0 = np.ptp(y) * 4 * PI * G0**2 / (3 * np.sqrt(3))
    start = [area0, 0.5 * (b_max + b_min), G0, np.mean(y)]
    fit, _ = curve_fit(line_model, B, y, p0=start)
    G = abs(fit[2])
    W, middle = 0.5 * (B[-1] - B[0]), 0.5 * (B[-1] + B[0])
    D = double_integral(B, y)
    return D, D / kept_fraction(W, G, fit[1] - middle), fit[0], G


# ---------- the loss, from its definition by quadrature ----------
def kept_by_quadrature(r):
    edge = lorentz(r, 1.0)
    value, _ = quad(lambda x: lorentz(x, 1.0) - edge, 0, r,
                    epsabs=1e-13, epsrel=1e-12, limit=400)
    return 2 * value


def outer_tails(profile, r):
    return 2 * quad(profile, r, np.inf, epsabs=0, epsrel=1e-9)[0]


for r in (1.0, 3.0, 10.0, 40.0):
    assert abs(kept_by_quadrature(r) - kept_fraction(r, 1.0)) < 1e-9
    x = np.linspace(-r, r, 40001)
    direct = double_integral(x, lorentz_derivative(x, 1.0), False)
    assert abs(direct - kept_fraction(r, 1.0)) < 1e-5

r10 = 10.0
loss10 = 1 - kept_by_quadrature(r10)
tails10 = outer_tails(lambda x: lorentz(x, 1.0), r10)
rectangle10 = 2 * r10 * lorentz(r10, 1.0)
assert abs(loss10 - tails10 - rectangle10) < 1e-8
assert 0.12 < loss10 < 0.13 and abs(loss10 / tails10 - 2) < 0.02

# next term of the large-window expansion
loss50 = 1 - kept_by_quadrature(50.0)
next_term = (loss50 * PI * 50 / 4 - 1) * 50**2
assert abs(next_term + 2 / 3) < 2e-3

# rectangle/tails equals p-1 for a tail falling as x^-p
ratio_p = {}
for p in (2, 4):
    def profile(x, p=p):
        return (1 + x * x)**(-p / 2)
    ratio_p[p] = 2 * 100 * profile(100.0) / outer_tails(profile, 100.0)
    assert abs(ratio_p[p] - (p - 1)) < 2e-3

# peak-to-peak width of the derivative
x = np.linspace(-3, 3, 60001)
y = lorentz_derivative(x, 1.0)
width_pp = abs(x[np.argmin(y)] - x[np.argmax(y)])
assert abs(width_pp * np.sqrt(3) / 2 - 1) < 2e-4
assert abs(np.ptp(y) - 3 * np.sqrt(3) / (4 * PI)) < 1e-6

# sensitivity of the kept fraction to the ratio r
step = 1e-3
slope_numeric = (np.log(kept_by_quadrature(r10 * (1 + step)))
                 - np.log(kept_by_quadrature(r10 * (1 - step)))) / (2 * step)
sensitivity = 4 * r10**3 / (PI * (1 + r10**2)**2 * kept_fraction(r10, 1))
assert abs(slope_numeric - sensitivity) < 1e-5

r_one_percent = brentq(lambda r: 1 - kept_fraction(r, 1.0) - 0.01, 10, 1000)
assert abs(1 - kept_by_quadrature(r_one_percent) - 0.01) < 1e-7

# ---------- worked example: dangling bonds at a (111) Si/SiO2 interface ----
G_s, G_ref, W = 0.13, 0.05, 1.3          # mT
N_s, N_ref = 5.0, 100.0                  # 1e12 spins
points = 2001
B = np.linspace(-W, W, points)
h = B[1] - B[0]
clean = lorentz_derivative(B, G_s)       # unit area
height_pp = np.ptp(clean)
F_s, F_ref = kept_fraction(W, G_s), kept_fraction(W, G_ref)

# displaced lines, inside and outside the window, with a constant offset
for d in (0.0, 2 * G_s, 0.75, 7.5):
    y = lorentz_derivative(B - d, G_s) + 0.3
    assert abs(double_integral(B, y) - kept_fraction(W, G_s, d)) < 1e-4
    by_moment = trapezoid(-B * y, B)
    assert abs(by_moment - double_integral(B, y)) < 1e-4

# a constant offset of 1 percent of the peak-to-peak height, left in place
offset = 0.01 * height_pp
offset_error = (double_integral(B, clean + offset, False)
                - double_integral(B, clean, False))
assert abs(offset_error - 2 * offset * W**2) < 1e-9

# a linear drift of 1 percent of the peak-to-peak height over the sweep
drift = 0.01 * height_pp * B / (2 * W)
drift_error = abs(double_integral(B, clean + drift)
                  - double_integral(B, clean))
drift_formula = np.sqrt(3) / (4 * PI) * 0.01 * (W / G_s)**2
assert abs(drift_error / drift_formula - 1) < 1e-3

# white noise passed through both versions of the double integral
rng = np.random.default_rng(12)
noise_sd = {}
for width in (W, 2 * W):
    n = int(round(2 * width / h)) + 1
    field = np.linspace(-width, width, n)
    raw, centred = [], []
    for _ in range(2500):
        noise = rng.standard_normal(n)
        raw.append(double_integral(field, noise, False))
        centred.append(double_integral(field, noise))
    noise_sd[width] = (np.std(raw), np.std(centred))
    predicted = np.sqrt(2 * h * width**3 / 3)
    assert abs(np.std(centred) / predicted - 1) < 0.07
    assert abs(np.std(raw) / (2 * predicted) - 1) < 0.07

# complete algorithm on noisy spectra of sample and reference
sigma = N_s * height_pp / 100            # same recorder noise for both
runs, table = 200, []
for _ in range(runs):
    y_s = (N_s * clean + 0.02 * N_s * height_pp
           + sigma * rng.standard_normal(points))
    y_r = (N_ref * lorentz_derivative(B, G_ref) + 0.02 * N_s * height_pp
           + sigma * rng.standard_normal(points))
    D_s, A_s, fit_s, g_s = analyse(B, y_s)
    D_r, A_r, fit_r, g_r = analyse(B, y_r)
    table.append([D_s, D_r, g_s, g_r, N_ref * D_s / D_r,
                  N_ref * A_s / A_r, N_ref * fit_s / fit_r])
table = np.array(table)
single, mean, spread = table[0], table.mean(0), table.std(0, ddof=1)
expected_raw = N_s * F_s / F_ref
expected_sd = sigma * np.sqrt(2 * h * W**3 / 3) / F_s
assert abs(mean[5] - N_s) < 4 * spread[5] / np.sqrt(runs)
assert abs(mean[4] - expected_raw) < 4 * spread[4] / np.sqrt(runs)
assert abs(mean[4] - N_s) > 10 * spread[4] / np.sqrt(runs)
assert abs(spread[5] / expected_sd - 1) < 0.2

# equal r for sample and reference: the loss cancels without correction
B_r = np.linspace(-W * G_ref / G_s, W * G_ref / G_s, points)
equal_r = (double_integral(B, clean)
           / double_integral(B_r, lorentz_derivative(B_r, G_ref)))
assert abs(equal_r - 1) < 1e-5

# ---------- effects left out of the model ----------
# Gaussian broadening: exact Voigt derivative of unit area
s_gauss = 0.03                           # mT, standard deviation
z = (B + 1j * G_s) / (s_gauss * np.sqrt(2))
w_prime = -2 * z * wofz(z) + 2j / np.sqrt(PI)
voigt = w_prime.real / (2 * np.sqrt(PI) * s_gauss**2)
D_v, A_v, fit_v, G_v = analyse(B, voigt)
assert abs(A_v - 1) < abs(fit_v - 1) and abs(A_v - 1) < abs(D_v - 1)


# fitting a slope too makes corrected integral and fitted area coincide
def sloped_model(B, area, centre, G, offset, slope):
    return line_model(B, area, centre, G, offset) + slope * B


fit5, _ = curve_fit(sloped_model, B, voigt, p0=[1, 0, G_s, 0, 0])
A_slope = (double_integral(B, voigt - fit5[4] * B)
           / kept_fraction(W, abs(fit5[2]), fit5[1]))
assert abs(A_slope - fit5[0]) < 1e-3
assert abs(A_slope - 1) > abs(A_v - 1)


# finite field modulation: first harmonic, divided by the amplitude
def first_harmonic(field, G, amplitude):
    angles = 2 * PI * (np.arange(64) + 0.5) / 64
    total = sum(lorentz(field + amplitude * np.cos(t), G) * np.cos(t)
                for t in angles)
    return 2 * total / 64 / amplitude


wide = np.linspace(-200, 200, 40001)
strong = double_integral(wide, first_harmonic(wide, 1.0, 1.0))
assert abs(strong / kept_fraction(200, 1.0) - 1) < 1e-3
mod_pp = 0.05                            # mT, peak to peak
D_m, A_m, fit_m, G_m = analyse(B, first_harmonic(B, G_s, mod_pp / 2))
assert abs(A_m - 1) < 0.02

# silicon-29 hyperfine doublets, rough abundance and rough splittings;
# a spin with any weakly coupled Si-29 is treated as one doublet, while the
# lines near +-1.5 mT from two such neighbours raise that loss to about 3 %
abundance = 0.05
strong_half, weak_half = 7.5, 0.75       # mT, half splittings
weak_weight = 1 - (1 - abundance)**3     # three equivalent neighbours
strong_hf = abundance * (kept_fraction(W, G_s, strong_half) / F_s - 1)
weak_hf = weak_weight * (kept_fraction(W, G_s, weak_half) / F_s - 1)

# saturation, temperature mismatch, dipolar field at distance n^(-1/2);
# for randomly placed spins the mean nearest-neighbour distance is half of
# this and the field there eight times larger, about 0.08 mT
sat = 0.05
sat_area = quad(lambda x: 1 / (1 + x * x + sat), -np.inf, np.inf)[0] / PI
assert abs(sat_area - 1 / np.sqrt(1 + sat)) < 1e-8


def polarization(T):
    return np.tanh(const.h * 9.5e9 / (2 * const.k * T))


temperature_error = polarization(303.0) / polarization(300.0) - 1
assert abs(temperature_error - (300 / 303 - 1)) < 1e-6
mu_B = const.physical_constants["Bohr magneton"][0]
dipolar = const.mu_0 / (4 * PI) * mu_B * (N_s * 1e16)**1.5 * 1e3

# ---------- output ----------
def show(label, value, unit="", digits=3):
    print(f"{label}: {value:.{digits}f} {unit}".rstrip())


show("Kept fraction at r=10", 1 - loss10, "", 5)
show("Loss at r=10", 100 * loss10, "%")
show("Part from outer tails", 100 * tails10, "%")
show("Part from edge rectangle", 100 * rectangle10, "%")
show("Loss / naive tail estimate", loss10 / tails10)
show("Leading estimate 4/(pi r)", 400 / (PI * r10), "%")
show("Next expansion coefficient (r=50)", next_term, "", 4)
show("Rectangle/tails, tail power 2", ratio_p[2], "", 4)
show("Rectangle/tails, tail power 4", ratio_p[4], "", 4)
show("Loss, window +-10 peak-to-peak widths",
     100 * (1 - kept_fraction(10 * width_pp, 1)), "%", 2)
show("Loss, window +-10 half peak-to-peak widths",
     100 * (1 - kept_fraction(5 * width_pp, 1)), "%", 2)
show("r for 1 % loss", r_one_percent, "", 1)
show("Sensitivity dlnF/dlnr at r=10", sensitivity, "", 4)
print(f"Half-widths sample, reference: {G_s}, {G_ref} mT")
print(f"Sweep: +-{W} mT, {points} points, spacing {h:.4f} mT")
print(f"True spins sample, reference: {N_s}, {N_ref} x1e12")
print(f"Kept fractions sample, reference: {F_s:.5f}, {F_ref:.5f}")
print("Peak-to-peak signal / noise sd, sample: "
      f"{N_s * height_pp / sigma:.0f}")
print(f"One run, double integrals: {single[0]:.4f}, {single[1]:.4f} x1e12")
print(f"One run, fitted half-widths: {single[2]:.4f}, {single[3]:.4f} mT")
show("One run, uncorrected density", single[4], "x1e12 cm^-2")
show("One run, corrected density", single[5], "x1e12 cm^-2")
show("Noise-free uncorrected density", expected_raw, "x1e12 cm^-2")
print(f"Mean of {runs} runs, uncorrected: {mean[4]:.3f} x1e12 cm^-2")
print(f"Mean of {runs} runs, corrected: {mean[5]:.3f} x1e12 cm^-2")
show("Scatter sd, corrected", spread[5], "x1e12 cm^-2", 4)
show("Scatter sd, predicted", expected_sd, "x1e12 cm^-2", 4)
show("Scatter sd, Lorentzian fit area", spread[6], "x1e12 cm^-2", 4)
show("Noise sd ratio, without/with mean subtraction",
     noise_sd[W][0] / noise_sd[W][1])
show("Noise sd ratio, doubled sweep", noise_sd[2 * W][1] / noise_sd[W][1])
print("Errors below are in % of the true area unless noted")
show("1 % offset, mean not subtracted", 100 * offset_error, "%", 1)
show("1 % linear drift, uncorrected, magnitude", 100 * drift_error, "%", 2)
show("Gaussian broadening sd", s_gauss, "mT")
show("Voigt: fitted half-width", G_v, "mT", 4)
show("Voigt: uncorrected error", 100 * (D_v - 1), "%", 2)
show("Voigt: corrected error", 100 * (A_v - 1), "%", 2)
show("Voigt: Lorentzian fit area error", 100 * (fit_v - 1), "%", 2)
show("Voigt: corrected error, slope also fitted", 100 * (A_slope - 1),
     "%", 2)
print(f"Modulation {mod_pp} mT pp: corrected error {100*(A_m-1):.2f} %")
print(f"Rough Si-29 abundance: {100*abundance:.0f} %; half splittings "
      f"{strong_half}, {weak_half} mT")
show("Strong Si-29 doublet, count error", 100 * strong_hf, "%", 1)
show("Weak Si-29, one doublet per spin, count error", 100 * weak_hf, "%", 1)
print(f"Saturation parameter {sat}: area error {100*(sat_area-1):.2f} %")
show("Sample at 303 K, reference 300 K", 100 * temperature_error, "%", 2)
show("Dipolar field at twice the mean random nearest-neighbour distance",
     dipolar, "mT", 4)
print("ALL CHECKS PASSED")
```

It prints:

```
Kept fraction at r=10: 0.87352
Loss at r=10: 12.648 %
Part from outer tails: 6.345 %
Part from edge rectangle: 6.303 %
Loss / naive tail estimate: 1.993
Leading estimate 4/(pi r): 12.732 %
Next expansion coefficient (r=50): -0.6664
Rectangle/tails, tail power 2: 0.9999
Rectangle/tails, tail power 4: 2.9998
Loss, window +-10 peak-to-peak widths: 10.97 %
Loss, window +-10 half peak-to-peak widths: 21.62 %
r for 1 % loss: 127.3
Sensitivity dlnF/dlnr at r=10: 0.1429
Half-widths sample, reference: 0.13, 0.05 mT
Sweep: +-1.3 mT, 2001 points, spacing 0.0013 mT
True spins sample, reference: 5.0, 100.0 x1e12
Kept fractions sample, reference: 0.87352, 0.95108
Peak-to-peak signal / noise sd, sample: 100
One run, double integrals: 4.3240, 95.2045 x1e12
One run, fitted half-widths: 0.1301, 0.0500 mT
One run, uncorrected density: 4.542 x1e12 cm^-2
One run, corrected density: 4.946 x1e12 cm^-2
Noise-free uncorrected density: 4.592 x1e12 cm^-2
Mean of 200 runs, uncorrected: 4.594 x1e12 cm^-2
Mean of 200 runs, corrected: 5.002 x1e12 cm^-2
Scatter sd, corrected: 0.0627 x1e12 cm^-2
Scatter sd, predicted: 0.0611 x1e12 cm^-2
Scatter sd, Lorentzian fit area: 0.0144 x1e12 cm^-2
Noise sd ratio, without/with mean subtraction: 1.970
Noise sd ratio, doubled sweep: 2.833
Errors below are in % of the true area unless noted
1 % offset, mean not subtracted: 82.7 %
1 % linear drift, uncorrected, magnitude: 13.78 %
Gaussian broadening sd: 0.030 mT
Voigt: fitted half-width: 0.1425 mT
Voigt: uncorrected error: -12.66 %
Voigt: corrected error: 1.38 %
Voigt: Lorentzian fit area error: 6.77 %
Voigt: corrected error, slope also fitted: 7.14 %
Modulation 0.05 mT pp: corrected error 0.26 %
Rough Si-29 abundance: 5 %; half splittings 7.5, 0.75 mT
Strong Si-29 doublet, count error: -5.0 %
Weak Si-29, one doublet per spin, count error: -2.4 %
Saturation parameter 0.05: area error -2.41 %
Sample at 303 K, reference 300 K: -0.99 %
Dipolar field at twice the mean random nearest-neighbour distance: 0.0104 mT
ALL CHECKS PASSED
```
